# Holding Ion Energy Constant on a Silica Wafer with a Bias Ramp: test program

```python
"""Constant ion energy on an insulating wafer under a negative bias ramp.

Result under test: the electrode potential must fall at J*d/(eps0*eps_r).
J: net positive current density at the wafer surface; d: silica thickness;
eps_r: relative permittivity. Sheath voltage: sheath edge minus surface.
The test follows ions through a self-consistent sheath and solves Poisson's
equation in both gas and silica. SI units inside; electron temperature in volts.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

e, eps0, m_e = const.e, const.epsilon_0, const.m_e
ion_mass = 39.948 * const.atomic_mass      # argon
thickness, eps_r = 0.5e-3, 3.9
J = 10.0                                   # 1 mA/cm2
sheath_V, Te = 50.0, 3.0
ramp_time = 2e-6
wafer_radius = 0.1

capacitance = eps0 * eps_r / thickness
ramp = J / capacitance
bohm_speed = np.sqrt(e * Te / ion_mass)
electron_speed = np.sqrt(8 * e * Te / (np.pi * m_e))


def surface_field(voltage, entry_speed):
    """Field at the wafer from the first integral of Poisson's equation."""
    density = J / (e * entry_speed)
    drift = ion_mass * entry_speed**2 / e
    pressure = (drift * (np.sqrt(1 + 2 * voltage / drift) - 1)
                + Te * (np.exp(-voltage / Te) - 1))
    return np.sqrt(2 * e * density * pressure / eps0)


def edge_capacitance(voltage, entry_speed):
    """Electron charge expelled per unit area and per volt of sheath growth."""
    return (J / entry_speed * (1 - np.exp(-voltage / Te))
            / surface_field(voltage, entry_speed))


def drift_rate(applied_ramp, voltage, entry_speed):
    """Slow change of the sheath voltage under a given negative ramp."""
    return ((capacitance * applied_ramp - J)
            / (capacitance + edge_capacitance(voltage, entry_speed)))


# Child-law thickness and transit time, checked by direct quadrature
child_s = np.sqrt(4 * eps0 / (9 * J) * np.sqrt(2 * e / ion_mass)
                  * sheath_V**1.5)
impact_speed = np.sqrt(2 * e * sheath_V / ion_mass)
transit = 3 * child_s / impact_speed


def cold_ion_speed(drop):
    return np.sqrt(2 * e * drop / ion_mass)


def cold_ion_field(drop):
    charge_integral = quad(lambda p: J / cold_ion_speed(p), 0, drop)[0]
    return np.sqrt(2 * charge_integral / eps0)


# the substitution drop = u**4 removes the end-point singularity
u_end = sheath_V**0.25
s_quad = quad(lambda u: 4 * u**3 / cold_ion_field(u**4), 0, u_end)[0]
t_quad = quad(lambda u: 4 * u**3 / (cold_ion_field(u**4)
                                   * cold_ion_speed(u**4)), 0, u_end)[0]
assert abs(s_quad / child_s - 1) < 1e-5
assert abs(t_quad / transit - 1) < 1e-5

# Particle simulation: gas cells followed by silica cells
entry_speed = 1.2 * bohm_speed             # disturbances move to the wafer
edge_density = J / (e * entry_speed)
gas_length, gas_cells, silica_cells = 2e-3, 200, 10
h = gas_length / gas_cells
gas_nodes = np.linspace(0, gas_length, gas_cells + 1)
dt, per_step = 1e-9, 5
sheet_charge = J * dt / per_step
gas_links = np.full(gas_cells, eps0 / h)
silica_links = np.full(silica_cells,
                       eps0 * eps_r / (thickness / silica_cells))
all_links = np.concatenate([gas_links, silica_links])
gas_widths = np.full(gas_cells + 1, h)
gas_widths[-1] = h / 2
all_widths = np.concatenate([gas_widths, np.zeros(silica_cells)])


def solve_potential(phi, charge, links, widths):
    """Newton solution with Boltzmann electrons and fixed end potentials."""
    phi = phi.copy()
    for _ in range(80):
        electrons = e * edge_density * widths[1:-1] * np.exp(phi[1:-1] / Te)
        residual = (links[:-1] * (phi[:-2] - phi[1:-1])
                    + links[1:] * (phi[2:] - phi[1:-1])
                    + charge[1:-1] - electrons)
        band = np.zeros((3, len(residual)))
        band[0, 1:] = -links[1:-1]
        band[1] = links[:-1] + links[1:] + electrons / Te
        band[2, :-1] = -links[1:-1]
        step = solve_banded((1, 1), band, residual)
        phi[1:-1] += step
        if np.max(np.abs(step)) < 1e-6:
            return phi
    raise RuntimeError("Poisson solver did not converge")


def deposit(x):
    """Share each ion sheet linearly between its two neighbouring nodes."""
    cell = np.minimum((x / h).astype(int), gas_cells - 1)
    right = x / h - cell
    size = gas_cells + 1
    return sheet_charge * (np.bincount(cell, 1 - right, minlength=size)
                           + np.bincount(cell + 1, right, minlength=size))


fresh_x = entry_speed * dt * (np.arange(per_step) + 0.5) / per_step
fresh_v = np.full(per_step, entry_speed)


def move_ions(x, v, phi_gas):
    """One time step; returns the ions left and the impact energies in eV."""
    field = -np.gradient(phi_gas, h, edge_order=2)
    accel = e / ion_mass * np.interp(x, gas_nodes, field)
    v = v + accel * dt
    new_x = x + v * dt
    hit = new_x >= gas_length
    fraction = (gas_length - x[hit]) / (new_x[hit] - x[hit])
    hit_speed = v[hit] + accel[hit] * (fraction - 0.5) * dt
    energies = ion_mass * hit_speed**2 / (2 * e)
    x = np.concatenate([new_x[~hit], fresh_x])
    v = np.concatenate([v[~hit], fresh_v])
    return x, v, energies


# settle the sheath with the surface held at the wanted voltage
spacing = entry_speed * dt / per_step
ions_x = np.arange(0.5 * spacing, gas_length, spacing)
ions_v = np.full(len(ions_x), entry_speed)
phi_held = np.zeros(gas_cells + 1)
phi_held[-1] = -sheath_V
phi_held = solve_potential(phi_held, deposit(ions_x), gas_links, gas_widths)
for _ in range(1500):
    ions_x, ions_v, _unused = move_ions(ions_x, ions_v, phi_held)
    phi_held = solve_potential(phi_held, deposit(ions_x),
                               gas_links, gas_widths)
held_charge = deposit(ions_x)
electron_half_cell = (e * edge_density * h / 2 * np.exp(-sheath_V / Te))
flux_above = (eps0 / h * (phi_held[-2] - phi_held[-1])
              + held_charge[-1] - electron_half_cell)
field_sim = flux_above / eps0
field_formula = surface_field(sheath_V, entry_speed)
assert abs(field_sim / field_formula - 1) < 0.03   # grid and finite length


def run_bias(applied_ramp, steps=1500):
    """Release the surface and drive the electrode below the silica."""
    x, v = ions_x.copy(), ions_v.copy()
    phi = np.concatenate([phi_held, np.full(silica_cells, -sheath_V)])
    surface_charge = -flux_above           # no field in the silica at start
    voltages, energies = [], []
    for k in range(1, steps + 1):
        x, v, arrived = move_ions(x, v, phi[:gas_cells + 1])
        electron_J = (e * edge_density * electron_speed / 4
                      * np.exp(phi[gas_cells] / Te))
        surface_charge += len(arrived) * sheet_charge - electron_J * dt
        charge = np.concatenate([deposit(x), np.zeros(silica_cells)])
        charge[gas_cells] += surface_charge
        phi[-1] = -sheath_V - applied_ramp * k * dt
        phi = solve_potential(phi, charge, all_links, all_widths)
        voltages.append(-phi[gas_cells])
        energies.extend(arrived)
    return np.array(voltages), np.array(energies)


volts_ramp, energy_ramp = run_bias(ramp)
volts_flat, energy_flat = run_bias(0.0)
volts_steep, energy_steep = run_bias(1.1 * ramp)
expected_energy = sheath_V + ion_mass * entry_speed**2 / (2 * e)
assert abs(np.mean(energy_ramp) - expected_energy) < 0.5
assert np.ptp(energy_ramp) < 1.0           # finite ion sheets and time step
assert abs(volts_ramp[-1] - sheath_V) < 0.5
assert np.ptp(energy_flat) > 30
window = slice(500, 1500)
times = dt * np.arange(1, 1501)
slope_sim = np.polyfit(times[window], volts_steep[window], 1)[0]
slope_formula = drift_rate(1.1 * ramp, np.mean(volts_steep[window]),
                           entry_speed)
assert abs(slope_sim / slope_formula - 1) < 0.10   # slow-change formula

# Effects outside the simple result; inputs here are rough typical values
secondary_yield, gap = 0.1, 10e-6
pressure_torr, gas_T, cross_section = 5e-3, 300.0, 1e-18
resistivity, breakdown = 1e14, 1e9
gas_density = pressure_torr * const.torr / (const.k * gas_T)
free_path = 1 / (gas_density * cross_section)
collided = 1 - np.exp(-child_s / free_path)
electron_ratio = electron_speed / (4 * bohm_speed)
electron_share = electron_ratio * np.exp(-sheath_V / Te)
excursion = ramp * ramp_time
silica_field = excursion / thickness
area = np.pi * wafer_radius**2
K_bohm = edge_capacitance(sheath_V, bohm_speed)
one_percent = drift_rate(1.01 * ramp, sheath_V, bohm_speed)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Silica thickness", thickness * 1e3, "mm")
show("Relative permittivity", eps_r, "")
show("Net current density", J * 0.1, "mA/cm2")
show("Capacitance per area", capacitance * 1e8, "pF/cm2")
show("Required negative ramp", ramp * 1e-6, "V/us")
show("Same ramp", ramp, "V/s")
show("Chosen sheath voltage", sheath_V, "V")
show("Electron temperature", Te, "eV")
show("Ramp time", ramp_time * 1e6, "us")
show("Electrode excursion in ramp", excursion, "V")
show("Charge collected in ramp", J * ramp_time * 1e5, "nC/cm2")
show("Wafer diameter", 2 * wafer_radius * 1e3, "mm")
show("Electrode current through wafer", J * area, "A")
show("Bohm speed", bohm_speed * 1e-3, "km/s")
show("Surface field, Bohm entry", surface_field(sheath_V, bohm_speed) * 1e-5,
     "kV/cm")
show("Edge capacitance K, Bohm entry", K_bohm * 1e8, "pF/cm2")
show("Energy drift for 1% steep ramp", one_percent * 1e-6, "eV/us", 3)
show("Entry energy at Bohm speed", Te / 2, "eV")
show("Simulation: entry speed / Bohm speed", entry_speed / bohm_speed, "")
show("Simulation: run length after release", times[-1] * 1e6, "us")
show("Simulation: expected impact energy", expected_energy, "eV")
show("Simulation: lowest energy, right ramp", np.min(energy_ramp), "eV")
show("Simulation: highest energy, right ramp", np.max(energy_ramp), "eV")
show("Simulation: lowest energy, flat bias", np.min(energy_flat), "eV")
show("Simulation: highest energy, flat bias", np.max(energy_flat), "eV")
show("Simulation: final sheath voltage, flat bias", volts_flat[-1], "V")
show("Simulation: drift, 10% steep ramp", slope_sim * 1e-6, "V/us", 3)
show("Formula: drift, 10% steep ramp", slope_formula * 1e-6, "V/us", 3)
show("Simulation: surface field", field_sim * 1e-5, "kV/cm", 3)
show("Formula: surface field", field_formula * 1e-5, "kV/cm", 3)
show("Child sheath thickness", child_s * 1e3, "mm", 3)
show("Ion transit time", transit * 1e6, "us", 3)
show("Transit time / ramp time", 100 * transit / ramp_time, "%", 2)
show("Rough secondary yield", secondary_yield, "")
show("Extra ramp if 1 mA/cm2 is ions only", secondary_yield * ramp * 1e-6,
     "V/us", 3)
show("Assumed gap below wafer", gap * 1e6, "um")
show("Extra ramp for gap", J * gap / eps0 * 1e-6, "V/us", 3)
show("Plasma-electron / ion current at surface", electron_share, "", 2)
show("Least reset time at full electron flux",
     ramp_time / electron_ratio * 1e9, "ns", 2)
show("Gas pressure", pressure_torr * 1e3, "mTorr")
show("Gas temperature", gas_T, "K")
show("Rough ion collision cross-section", cross_section * 1e4, "cm2", 2)
show("Ion mean free path", free_path * 1e3, "mm", 2)
show("Ions colliding in Child-law sheath", 100 * collided, "%", 2)
show("Rough silica resistivity", resistivity * 100, "ohm cm", 2)
show("Leakage relaxation time", resistivity * eps0 * eps_r, "s", 2)
show("Silica field at ramp end", silica_field * 1e-8, "MV/cm", 2)
show("Rough thin-film silica breakdown field", breakdown * 1e-8, "MV/cm", 2)
print("no test failed")
```

It prints:

```
Silica thickness: 0.5 mm
Relative permittivity: 3.9
Net current density: 1 mA/cm2
Capacitance per area: 6.906 pF/cm2
Required negative ramp: 144.8 V/us
Same ramp: 1.448e+08 V/s
Chosen sheath voltage: 50 V
Electron temperature: 3 eV
Ramp time: 2 us
Electrode excursion in ramp: 289.6 V
Charge collected in ramp: 2 nC/cm2
Wafer diameter: 200 mm
Electrode current through wafer: 0.3142 A
Bohm speed: 2.692 km/s
Surface field, Bohm entry: 0.9857 kV/cm
Edge capacitance K, Bohm entry: 3.769 pF/cm2
Energy drift for 1% steep ramp: 0.937 eV/us
Entry energy at Bohm speed: 1.5 eV
Simulation: entry speed / Bohm speed: 1.2
Simulation: run length after release: 1.5 us
Simulation: expected impact energy: 52.16 eV
Simulation: lowest energy, right ramp: 52.1 eV
Simulation: highest energy, right ramp: 52.15 eV
Simulation: lowest energy, flat bias: 15.69 eV
Simulation: highest energy, flat bias: 52.15 eV
Simulation: final sheath voltage, flat bias: 13.51 V
Simulation: drift, 10% steep ramp: 10.2 V/us
Formula: drift, 10% steep ramp: 10.2 V/us
Simulation: surface field: 0.987 kV/cm
Formula: surface field: 0.986 kV/cm
Child sheath thickness: 0.553 mm
Ion transit time: 0.107 us
Transit time / ramp time: 5.3 %
Rough secondary yield: 0.1
Extra ramp if 1 mA/cm2 is ions only: 14.5 V/us
Assumed gap below wafer: 10 um
Extra ramp for gap: 11.3 V/us
Plasma-electron / ion current at surface: 6.2e-06
Least reset time at full electron flux: 19 ns
Gas pressure: 5 mTorr
Gas temperature: 300 K
Rough ion collision cross-section: 1e-14 cm2
Ion mean free path: 6.2 mm
Ions colliding in Child-law sheath: 8.5 %
Rough silica resistivity: 1e+16 ohm cm
Leakage relaxation time: 3.5e+03 s
Silica field at ramp end: 0.0058 MV/cm
Rough thin-film silica breakdown field: 10 MV/cm
no test failed
```
